# Fixed and regenerated k-point grids in energy–strain calculations of elastic constants

## Brillouin-zone grids in energy–strain calculations of elastic constants

### A chain with one harmonic

Take a one-dimensional crystal under strain $\gamma$ whose band energy, as a function of the reduced wave number $\kappa\in[0,1)$, is $f(\kappa,\gamma)=c_0(\gamma)+2c_4(\gamma)\cos 8\pi\kappa$, with smooth $c_0$ and $c_4$. The exact energy per cell is $\int_0^1 f\,d\kappa=c_0$. On the four points $\kappa=m/4$ the cosine equals $\cos 2\pi m=1$, so the grid average is $c_0+2c_4$. On the five points $\kappa=m/5$ the phases $8\pi m/5$ run through all five fifth roots of unity, which sum to zero, so the average is $c_0$.

The stiffness comes from the second difference $[E(\delta)-2E(0)+E(-\delta)]/\delta^2$. With four points at all three strains its error is the second difference of $2c_4$, which tends to $2c_4''(0)$ as $\delta\to0$; the value $c_4(0)$ drops out because the coefficients $1,-2,1$ sum to zero. With four points at zero strain and five at $\pm\delta$ the error is $[0-2\cdot 2c_4(0)+0]/\delta^2=-4c_4(0)/\delta^2$. Switching to the better grid at two of the strains has produced a divergent error. The three-dimensional problem has the same structure.

### The sampling error in reduced coordinates

Hartree atomic units are used. A homogeneous deformation $F$ takes the cell vectors $\mathbf a_i$ to $F\mathbf a_i$. The condition $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$ then requires $\mathbf b_j\to F^{-T}\mathbf b_j$, since $(F\mathbf a_i)\cdot(F^{-T}\mathbf b_j)=\mathbf a_i\cdot\mathbf b_j$. For $\mathbf k=\sum_j\kappa_j\mathbf b_j$ and a separation $\mathbf d=\sum_i\rho_i\mathbf a_i$ the Bloch phase is $\mathbf k\cdot\mathbf d=2\pi\boldsymbol\kappa\cdot\boldsymbol\rho$ at every strain. The band energy per cell, the zone average of the occupied levels, is therefore $\int f(\boldsymbol\kappa,\gamma)\,d^3\kappa$ over a fixed unit cube, and strain enters only through the integrand. Being periodic, $f=\sum_{\mathbf R}f_{\mathbf R}(\gamma)e^{2\pi i\boldsymbol\kappa\cdot\mathbf R}$ with integer $\mathbf R$, and the exact energy is $f_{\mathbf 0}$.

A $\Gamma$-centred generalized regular grid is defined by an integer matrix $M$ whose rows span a superlattice $L$. Its points are $\boldsymbol\kappa=M^{-1}\mathbf m$ modulo 1 with integer $\mathbf m$; there are $N=|\det M|$ of them, each of weight $1/N$. Let $S(\mathbf R)=N^{-1}\sum_{\boldsymbol\kappa}e^{2\pi i\boldsymbol\kappa\cdot\mathbf R}$. If $\mathbf R\in L$, then $\mathbf R=M^T\mathbf p$ with integer $\mathbf p$, so $\boldsymbol\kappa\cdot\mathbf R=\mathbf p\cdot M\boldsymbol\kappa=\mathbf p\cdot\mathbf m$ is an integer and $S=1$. If $\mathbf R\notin L$, then $M^{-T}\mathbf R$ has a non-integer component, which means that some column $\boldsymbol\kappa_0$ of $M^{-1}$, itself a grid point, has non-integer $\boldsymbol\kappa_0\cdot\mathbf R$. Adding $\boldsymbol\kappa_0$ to every point only permutes the grid, so $S=e^{2\pi i\boldsymbol\kappa_0\cdot\mathbf R}S$ and $S=0$. The sampling error $\varepsilon_L=E_L-E$ is thus

$$\varepsilon_L(\gamma)=\sum_{\mathbf R\in L,\ \mathbf R\ne0}f_{\mathbf R}(\gamma).$$

A grid shifted by a fixed reduced vector $\boldsymbol\kappa_s$ multiplies each term by the strain-independent phase $e^{2\pi i\boldsymbol\kappa_s\cdot\mathbf R}$, and the argument below is unchanged.

### One grid at all strains

At zero stress $E(\gamma)=E(0)+\tfrac12VC\gamma^2+\dots$, with $V$ the cell volume, and the estimate is $C(\delta)=[E(\delta)-2E(0)+E(-\delta)]/(V\delta^2)$. It is linear in the energies, so the sampling error of $C$ is the same second difference of $\varepsilon$.

With $M$ fixed, $E_L$ is a sum of $f$ over fixed points with fixed weights. If $f$ is smooth in $\gamma$ at every $\boldsymbol\kappa$, as for an insulator whose gap stays open, $\varepsilon_L$ is smooth too. With derivatives taken at $\gamma=0$,

$$\varepsilon(\pm\delta)=\varepsilon\pm\varepsilon'\delta+\tfrac12\varepsilon''\delta^2\pm\tfrac16\varepsilon'''\delta^3+\tfrac1{24}\varepsilon''''\delta^4+\dots$$

Adding the two signs removes the odd terms, and subtracting $2\varepsilon$ removes the constant:

$$\Delta C_{\rm fixed}=\frac{\varepsilon''}{V}+\frac{\varepsilon''''}{12V}\delta^2+O(\delta^4).$$

The cancellation is exact for the energy offset and for the spurious stress $\varepsilon'/V$, even on a grid of lower symmetry than the crystal. It does not reach the curvature $\varepsilon''$, which is independent of $\delta$ and is set by the grid: it changes with $M$ and with the shift. In the model below its magnitude falls steadily along the $n^3$ grids with $n=3$ to $16$, the sign alternating between even and odd $n$, but a grid with more points is not always better than one of a different kind with fewer.

### Grids regenerated at each strain

A generator picks $M$ from a discrete set, using Cartesian lengths and the point group of the cell it is given. Lengths cross thresholds as the strain grows, and a symmetry-lowering strain changes the group at any nonzero amplitude, so the choice can change exactly at $\gamma=0$. Let $L_+,L_0,L_-$ be chosen at $+\delta,0,-\delta$. Each of $\varepsilon_+,\varepsilon_0,\varepsilon_-$ is a smooth function of $\gamma$, but they are different functions. Expanding $\varepsilon_+(\delta)=\varepsilon_++\varepsilon_+'\delta+\tfrac12\varepsilon_+''\delta^2+\dots$ and $\varepsilon_-(-\delta)=\varepsilon_--\varepsilon_-'\delta+\tfrac12\varepsilon_-''\delta^2-\dots$ about zero gives

$$\Delta C_{\rm regen}=\frac{\varepsilon_++\varepsilon_--2\varepsilon_0}{V\delta^2}+\frac{\varepsilon_+'-\varepsilon_-'}{V\delta}+\frac{\varepsilon_+''+\varepsilon_-''}{2V}+O(\delta),$$

the remainder starting with $(\varepsilon_+'''-\varepsilon_-''')\delta/6V$. For three equal grids this reduces to the fixed-grid result. For shear of a cubic crystal the mirror $\sigma: x\to-x$ (or, in a nonmagnetic crystal such as zinc blende that lacks it, the twofold axis along $x$ combined with time reversal $\mathbf k\to-\mathbf k$) maps $\gamma$ to $-\gamma$, so $f(\boldsymbol\kappa,\gamma)=f(\sigma\boldsymbol\kappa,-\gamma)$. If $L_-=\sigma L_+$, then $\varepsilon_-(-\gamma)=\varepsilon_+(\gamma)$, hence $\varepsilon_-=\varepsilon_+$, $\varepsilon_-'=-\varepsilon_+'$, $\varepsilon_-''=\varepsilon_+''$, and the three terms become $2J/V\delta^2$, $2\varepsilon_+'/V\delta$ and $\varepsilon_+''/V$, with the step $J=\varepsilon_+-\varepsilon_0$. The computed energies are then perfectly even in $\gamma$, so evenness does not reveal the fault. The step term equals the fixed-grid error at $\delta^*=\sqrt{2|J|/|\varepsilon_0''|}$ and exceeds it by $(\delta^*/\delta)^2$ below that.

### How large: a two-band insulator

The model has the CsCl structure with $a=6$ bohr ($V=216$ bohr$^3$), one orbital per site at energies $\pm\Delta$, $\Delta=0.1$ Ha, and two electrons per cell. The eight bonds $\boldsymbol\rho_j=\tfrac12(s_x,s_y,s_z)$, $s_i=\pm1$, carry hopping $t_j=t_0e^{-\beta x_j}$ and repulsion $Ae^{-\lambda x_j}$, where $x=d/d_0-1$ is the relative bond stretch, $t_0=0.03$ Ha, $\beta=3$, $\lambda=12$. Both sites are inversion centres, so there is no internal relaxation. The off-diagonal Bloch element has modulus $|h|$ with $h=\sum_jt_j\cos2\pi\boldsymbol\kappa\cdot\boldsymbol\rho_j$, real because the bonds come in $\pm$ pairs. The levels are $\pm\mathcal E$, $\mathcal E=\sqrt{\Delta^2+h^2}$, and $f=-2\mathcal E$.

Under isotropic stretch all $x_j=x$ and $h\propto e^{-\beta x}$, so $dE/dx=2\beta\langle h^2/\mathcal E\rangle-8\lambda A$, with $\langle\,\rangle$ the zone average. Zero pressure fixes $A=2.6368\times10^{-3}$ Ha. It also removes the coupling of stress to the second-order part of the finite strain, so the curvature under shear is $VC_{44}$.

For the engineering shear $F_{xy}=F_{yx}=\gamma/2$ and $s=s_xs_y$, each in-plane component gives $(s_x+\gamma s_y/2)^2=1+s\gamma+\gamma^2/4$, so $d^2/d_0^2=(3+2s\gamma+\gamma^2/2)/3=1+u$ with $u=2s\gamma/3+\gamma^2/6$. From $\sqrt{1+u}=1+u/2-u^2/8$ follows $x=s\gamma/3+\gamma^2/12-\gamma^2/18=s\gamma/3+\gamma^2/36$, that is $x'=s/3$, $x''=1/18$. Then $t'=-\beta x't_0=-\beta st_0/3$ and $t''=t_0(\beta^2x'^2-\beta x'')=t_0(\beta^2/9-\beta/18)$. The sums over signs factorize, using $\sum_{s}e^{i\pi s\kappa}=2\cos\pi\kappa$ and $\sum_sse^{i\pi s\kappa}=2i\sin\pi\kappa$:

$$h=8t_0\cos\pi\kappa_x\cos\pi\kappa_y\cos\pi\kappa_z,\qquad h'=\tfrac83\beta t_0\sin\pi\kappa_x\sin\pi\kappa_y\cos\pi\kappa_z,$$

where the sign of $h'$ is $(-1)\cdot i^2=+1$, and $h''=(\beta^2/9-\beta/18)h$. Differentiating $\mathcal E'=hh'/\mathcal E$ gives $\mathcal E''=(h'^2+hh'')/\mathcal E-h^2h'^2/\mathcal E^3=hh''/\mathcal E+\Delta^2h'^2/\mathcal E^3$. Therefore $VC_{44}=-2\langle\mathcal E''\rangle+8A(\lambda^2/9-\lambda/18)$, which on a converged grid gives $C_{44}=6.348\times10^{-4}$ Ha/bohr$^3$ $=18.677$ GPa (1 Ha/bohr$^3$ = 29421 GPa).

The generator takes, among superlattices with $N\le128$ that are invariant under the current point group and have no vector shorter than $4.4a$, the one with the fewest irreducible points, ties going to the longer shortest vector. For the cubic cell (48 operations) it returns $L_0$, spanned by $(6,0,0),(0,6,0),(3,3,3)$, with $N=108$ and 10 irreducible points. Shear leaves 8 operations, under which $L_0$ has 26 irreducible points. The generator prefers $L_+$, with rows $(24,0,0),(19,1,0),(12,0,4)$, $N=96$ and 24 points, and its mirror image at negative strain. The switch saves two points.

The errors at $\gamma=0$, in Ha, are $\varepsilon_0=3.0612\times10^{-5}$, $\varepsilon_0''=-2.3771\times10^{-4}$, $\varepsilon_+=-4.7622\times10^{-5}$, $\varepsilon_+'=-2.3073\times10^{-4}$, $\varepsilon_+''=1.0139\times10^{-4}$; $\varepsilon_0'$ vanishes because $L_0$ is mirror symmetric. Relative to the band energy of $-0.25247$ Ha both grids are good to 2 parts in $10^4$. The step is $J=(-4.7622-3.0612)\times10^{-5}=-7.8234\times10^{-5}$ Ha. At $\delta=0.01$:

- step term: $2J/V\delta^2=-1.5647\times10^{-4}/0.0216=-7.244\times10^{-3}$ Ha/bohr$^3$, or $-213.12$ GPa;
- slope term: $2\varepsilon_+'/V\delta=-4.6146\times10^{-4}/2.16=-2.136\times10^{-4}$ Ha/bohr$^3$, or $-6.29$ GPa;
- curvature term: $\varepsilon_+''/V=4.69\times10^{-7}$ Ha/bohr$^3$, or $+0.014$ GPa.

The sum is $-219.395$ GPa against a directly computed $-219.391$ GPa, the difference being the $O(\delta)$ remainder. The values of $C_{44}(\delta)$ in GPa are:

| $\delta$ | converged | fixed $L_0$ | fixed $L_+$ | regenerated |
|---|---|---|---|---|
| 0.02 | 18.698 | 18.665 | 18.712 | −37.7 |
| 0.01 | 18.682 | 18.650 | 18.696 | −200.7 |
| 0.005 | 18.679 | 18.646 | 18.692 | −846.4 |

The fixed grids err by $-0.032$ and $+0.014$ GPa, or 0.17% and 0.07% of $C_{44}$, independently of $\delta$ to this precision, and $L_+$ does so despite its nonzero $\varepsilon'$. The regenerated grids give a negative $C_{44}$ where the converged value is positive. Keeping the step term below 1% of $C_{44}$ at $\delta=0.01$ needs $|J|<0.01\,C_{44}V\delta^2/2=6.86\times10^{-8}$ Ha, about 1100 times smaller than the actual step. The crossover is $\delta^*=\sqrt{1.5647\times10^{-4}/2.3771\times10^{-4}}=0.81$, far too large for a second difference. With the same $J$, bringing the step term below 1% of $C_{44}$ would already take $\delta=0.01\sqrt{213.12/0.18677}=0.34$, where the truncation error is 31% even on a converged grid and the generator has moved on to another grid. At $\delta=0.1$ and $0.2$, where it still returns $L_+$, the regenerated grids err by $-2.7$ and $-0.75$ GPa while truncation costs 2.7% and 11%, so in this model no small strain makes the step harmless. The numerical check confirms the superlattice sum and the remainder orders: on halving $\delta$ the remainders fall by 3.993 and 3.996 for the fixed grids and by 2.002 for the regenerated ones.

### How the residual falls with the grid

At $\gamma=0$ continue $\pi\kappa_x\to\theta+iy$, so that $h^2=B^2\cos^2(\theta+iy)$ with real $|B|\le8t_0$. Since $\mathrm{Re}\cos^2(\theta+iy)=\tfrac12(1+\cos2\theta\cosh2y)\ge\tfrac12(1-\cosh2y)=-\sinh^2y$, the real part of $\Delta^2+h^2$ stays positive for $|y|<y_0=\operatorname{asinh}(\Delta/8t_0)=0.4055$, and $f$ is analytic there. Also $|\cos(\theta+iy)|^2=\cos^2\theta+\sinh^2y\le\cosh^2y$, so $|f|\le K=2\sqrt{\Delta^2+64t_0^2\cosh^2y_0}=0.557$ Ha. In $f_{\mathbf R}=\int f\,e^{-2\pi i\boldsymbol\kappa\cdot\mathbf R}d^3\kappa$ periodicity allows the shift $\kappa_x\to\kappa_x-i(y/\pi)\operatorname{sgn}R_x$, which multiplies the exponential by $e^{-2y|R_x|}$. Letting $y\to y_0$ and choosing the axis of the largest component,

$$|f_{\mathbf R}|\le K\,e^{-2y_0\max_i|R_i|},\qquad 2y_0=0.811.$$

The function $f''=-2\mathcal E''$ is analytic in the same strip, so its coefficients obey a bound of the same form with any rate $2y<2y_0$, the prefactor being the zone average of $|f''|$ on the shifted contour. As $\Delta\to0$ the rate vanishes.

On $n^3$ grids with $n=4,8,12,16$ the values are $\varepsilon=4.2\times10^{-4},\,3.2\times10^{-6},\,4.8\times10^{-8},\,9.3\times10^{-10}$ Ha and $\varepsilon''/V=-0.44,\,-7.7\times10^{-3},\,-1.8\times10^{-4},\,-5.0\times10^{-6}$ GPa. Converting back, for example $-0.4415\times216/29421=-3.24\times10^{-3}$ Ha for $n=4$, the ratio $\varepsilon''/\varepsilon$ is about $-8,-17,-28,-39$. Its magnitude rises by about 10 for each increase of $n$ by 4, so over this range $\varepsilon''$ falls more slowly than $\varepsilon$ and has to be converged in its own right.

### Where a fixed grid is not enough

The same grid means the same full set of $N$ points. Irreducible points and weights found with the cubic group represent that set only for a cubic integrand. Under shear the term $h'^2\propto\sin^2\pi\kappa_x\sin^2\pi\kappa_y\cos^2\pi\kappa_z$ in $f''$ singles out $z$, so one representative does not stand for its star. Reusing the 10 cubic points of $L_0$ at $\delta=0.01$ gives 32.8 GPa in place of 18.650 GPa; other choices of representatives give values between $-5.8$ and $32.8$ GPa, so the error can have either sign.

The smoothness assumption fails for a metal with sharp occupations. Put one electron per cell in the same bands on $L_0$: the lowest 54 of the 108 levels $\omega=-\mathcal E$ are doubly filled, and the Fermi level cuts the star of $(0,\tfrac13,\tfrac13)$, filling $m=11$ of its 12 members. Shear splits the star with slopes $\omega'=-hh'/\mathcal E$. For $\gamma>0$ the $m$ lowest slopes are occupied, for $\gamma<0$ the $m$ highest, so $E'$ jumps at zero by

$$\Lambda=\frac2N\Big(\sum_{m\ \rm lowest}\omega'-\sum_{m\ \rm highest}\omega'\Big)\le0.$$

Eight members have $\kappa_x$ or $\kappa_y$ zero and $h'=0$. The four with $\kappa_z=0$ have $h=8t_0/4=0.06$ Ha and $|h'|=\tfrac83\beta t_0\cdot\tfrac34=0.18$ Ha, so $|\omega'|=0.06\times0.18/\sqrt{0.0136}=0.0926$ Ha, two of each sign. All twelve slopes sum to zero, so omitting the highest leaves $-0.09261$ Ha and omitting the lowest leaves $+0.09261$ Ha, and $\Lambda=-4\times0.09261/108=-3.430\times10^{-3}$ Ha. A jump $\Lambda$ in slope is a term $\tfrac12\Lambda|\gamma|$ in $E$, whose second difference is $\Lambda\delta/\delta^2=\Lambda/\delta$. At $\delta=0.01$ this is $\Lambda/V\delta=-46.7$ GPa. The band curvature divided by $V$ reads $-35.71,-59.07,-105.79$ GPa for $\delta=0.02,0.01,0.005$; removing the kink parts $-23.36,-46.72,-93.44$ GPa leaves $-12.35$ GPa each time.

Fermi–Dirac occupations $n_i=1/(1+e^{(\omega_i-\mu)/kT})$ restore smoothness in $\gamma$. The quantity to differentiate is the free energy per cell,

$$\mathcal F=\mu n_e-\frac{2kT}N\sum_i\ln\big(1+e^{-(\omega_i-\mu)/kT}\big),$$

with $i$ over both bands and $n_e$ electrons per cell. Since $\partial\mathcal F/\partial\mu=n_e-(2/N)\sum n_i=0$, only the explicit level shifts count, and $\mathcal F'=(2/N)\sum n_i\omega_i'$. With $n_i'=-n_i(1-n_i)(\omega_i'-\mu')/kT$,

$$\mathcal F''=\frac2N\sum_in_i\omega_i''-\frac2{NkT}\sum_in_i(1-n_i)(\omega_i'-\mu')\,\omega_i',$$

where $\sum n_i'=0$ makes $\mu'$ the average of $\omega'$ weighted by $n(1-n)$. At $kT=0.01$ Ha, $\mathcal F''=-0.12616$ Ha, or $-17.18$ GPa after division by $V$, and the finite differences give $-17.18$ GPa at all three strains. The expansion needs the level shifts $|\omega'|\delta$, at most $0.0926\times0.02=0.0019$ Ha for this star, to be small against $kT$. As $kT\to0$ on a fixed grid the second term grows as $1/kT$ for a partly filled, split star, and the kink returns. This plateau shows smoothness only: it belongs to a 108-point grid at finite temperature and is not a converged value; at the same $kT$, $24^3$ and $36^3$ grids give $-16.77$ GPa, a shift of 0.41 GPa.

### What to do

Generate $M$ and any shift once and pass them explicitly to every strained cell, then reduce the full point set with those operations of each cell's own point group that map the grid onto itself. The grid may be optimized for the strained symmetry, as fixed $L_+$ shows, provided the unstrained cell uses the same point set too: $L_+$ is invariant under only 8 of the 48 cubic operations, so there each of its points must keep its weight $1/N$. Completing it to full cubic stars with equal weights makes a different grid of 484 points and gives $-2653$ GPa at $\delta=0.01$; spreading each point's weight evenly over its own star leaves the model energy unchanged, because the unstrained integrand is cubic. Rules that derive subdivisions from a Cartesian spacing or a minimum length must be switched off inside a strain series.

Compute $C(\delta)$ at several strains. A drift as $\delta^2$ is truncation (0.021 and 0.005 GPa at $\delta=0.02$ and $0.01$ in the converged column). Growth as $\delta^{-2}$ signals an energy step, and growth as $\delta^{-1}$ a kink or mismatched slopes. The superlattice sum above holds for a Hamiltonian that does not depend on the grid. In a self-consistent code, steps and noise can also come from a plane-wave set or real-space grid that changes with the cell, or from loose self-consistency, and a fixed $k$-grid does not remove these. A plateau still contains $\varepsilon''/V$, so the series is repeated on a finer fixed grid, and for metals at several smearing widths.

Differencing analytic stresses avoids the offset but not the grid change. The sampled stress errs by $\varepsilon_L'(\gamma)/V$, and the central difference $[\varepsilon_+'(\delta)-\varepsilon_-'(-\delta)]/2V\delta$ expands to $(\varepsilon_+'-\varepsilon_-')/2V\delta+(\varepsilon_+''+\varepsilon_-'')/2V+O(\delta)$. The first term is half the slope term above, $-3.14$ GPa at $\delta=0.01$, which is 17% of $C_{44}$.

## Computed results

```
a = 6.0 bohr, V = 216 bohr^3, D = 0.1 Ha, t0 = 0.03 Ha
beta = 3.0, lam = 12.0, r_min = 4.4 a, N_max = 128
1 Ha/bohr^3 = 29421.0 GPa
A (zero pressure) = 2.636778e-03 Ha
converged band energy = -0.25246957 Ha
C44 converged = 6.348317e-04 Ha/bohr^3 = 18.677 GPa
y0 = 0.4055, decay rate 2 y0 = 0.8109, K = 0.5571 Ha
L0: rows [[6, 0, 0], [0, 6, 0], [3, 3, 3]], N = 108, N_irr = 10, shortest = 5.1962 a
L0: eps = 3.0612e-05 Ha, eps' = -1.1649e-17 Ha, eps'' = -2.3771e-04 Ha
L+: rows [[24, 0, 0], [19, 1, 0], [12, 0, 4]], N = 96, N_irr = 24, shortest = 4.9072 a
L+: eps = -4.7622e-05 Ha, eps' = -2.3073e-04 Ha, eps'' = 1.0139e-04 Ha
L-: rows [[24, 0, 0], [5, 1, 0], [12, 0, 4]], N = 96, N_irr = 24, shortest = 4.9072 a
L-: eps = -4.7622e-05 Ha, eps' = 2.3073e-04 Ha, eps'' = 1.0139e-04 Ha
L0 under strained group: N_irr = 26
eps''/eps: L0 -7.77, L+ -2.13
fixed-grid limit eps''/V: L0 -0.0324 GPa, L+ 0.0138 GPa
step J = -7.8234e-05 Ha, crossover strain = 0.811
|J| allowed for 1% of C44 at dl=0.01: 6.856e-08 Ha
dl=0.02: C44 conv 18.698, fixed L0 18.665, fixed L+ 18.712, regenerated -37.703 GPa
dl=0.02: regen error -56.401; terms -53.281, -3.143, 0.014 GPa
dl=0.01: C44 conv 18.682, fixed L0 18.650, fixed L+ 18.696, regenerated -200.708 GPa
dl=0.01: regen error -219.391; terms -213.123, -6.286, 0.014 GPa
dl=0.005: C44 conv 18.679, fixed L0 18.646, fixed L+ 18.692, regenerated -846.370 GPa
dl=0.005: regen error -865.048; terms -852.493, -12.571, 0.014 GPa
remainder ratios on halving dl: fixed 3.993, 3.996; regenerated 2.002
4^3 grid: eps = 4.223e-04 Ha, eps''/V = -4.415e-01 GPa
8^3 grid: eps = 3.224e-06 Ha, eps''/V = -7.651e-03 GPa
12^3 grid: eps = 4.776e-08 Ha, eps''/V = -1.837e-04 GPa
16^3 grid: eps = 9.313e-10 Ha, eps''/V = -4.981e-06 GPa
C44 with cubic irreducible set reused, dl=0.01: 32.842 GPa
metal: 54 of 108 states, star size 12, occupied 11, max slope 0.09261 Ha
metal: kink = -3.42997e-03 Ha, kT = 0.01 Ha, smeared F'' = -0.12616 Ha
metal dl=0.02: band curvature/V sharp -35.71, kink part -23.36, smeared -17.18 GPa
metal dl=0.01: band curvature/V sharp -59.07, kink part -46.72, smeared -17.18 GPa
metal dl=0.005: band curvature/V sharp -105.79, kink part -93.44, smeared -17.18 GPa
```
